# Vacuum collapse and revival in the Rabi model without atomic splitting: a program that tests the result

```python
"""Vacuum collapse and revival in the Rabi model with zero atomic splitting.

H/hbar = w a^dag a + (D/2) sigma_z + g sigma_x (a + a^dag)
w: mode angular frequency, D: atomic splitting, g: coupling (all rad/s).
Result under test, for D = 0 and start in (any atomic state) x (photon vacuum):
    P(t) = exp(-4 (g/w)^2 sin^2(w t/2)),  full revival at T = 2 pi/w.
The dynamics is computed by diagonalizing H in a truncated photon basis.
"""
import numpy as np
from math import factorial
from scipy.constants import hbar, e as charge
from scipy.optimize import brentq

N_FOCK = 80
omega = 2 * np.pi * 50e12
period = 2 * np.pi / omega
lower = np.diag(np.sqrt(np.arange(1, N_FOCK)), 1)
number = np.diag(np.arange(N_FOCK)).astype(float)
sigma_x = np.array([[0.0, 1.0], [1.0, 0.0]])
sigma_z = np.diag([1.0, -1.0])          # basis order: e, g
N_OP = np.kron(np.eye(2), number)
Z_OP = np.kron(sigma_z, np.eye(N_FOCK))
X_OP = np.kron(sigma_x, lower + lower.T)
vacuum = np.eye(N_FOCK)[0]
ATOM_G = np.array([0.0, 1.0])


def diagonalize(beta, splitting_ratio=0.0):
    """Eigenvalues in rad/s and eigenvectors; beta = g/w, ratio = D/w."""
    h = omega * (N_OP + 0.5 * splitting_ratio * Z_OP + beta * X_OP)
    return np.linalg.eigh(h)


def evolve(eigensystem, start, times):
    """State vectors as columns, one for each time."""
    values, vectors = eigensystem
    phases = np.exp(-1j * np.outer(values, np.atleast_1d(times)))
    return vectors @ (phases * (vectors.T @ start)[:, None])


def expectation(operator, states):
    return np.real(np.sum(states.conj() * (operator @ states), axis=0))


def formula_p(beta, times):
    return np.exp(-4 * beta**2 * np.sin(omega * times / 2)**2)


# Return amplitude, photon number, energy balance and atomic inversion
times = np.linspace(0, 2 * period, 81)
atoms = [ATOM_G, np.array([1.0, 0.0]), np.array([0.6, 0.8j])]
for beta in (0.1, 0.5, 1.0, 1.5):
    system = diagonalize(beta)
    amplitude = np.exp(1j * beta**2 * omega * times
                       - beta**2 * (1 - np.exp(-1j * omega * times)))
    photons = 4 * beta**2 * np.sin(omega * times / 2)**2
    for atom in atoms:
        start = np.kron(atom, vacuum)
        states = evolve(system, start, times)
        overlap = start.conj() @ states
        assert np.allclose(overlap, amplitude, atol=1e-9)
        assert np.allclose(abs(overlap)**2, formula_p(beta, times), atol=1e-9)
        empty = abs(states[0])**2 + abs(states[N_FOCK])**2
        assert np.allclose(empty, formula_p(beta, times), atol=1e-9)
        assert np.allclose(expectation(N_OP, states), photons, atol=1e-8)
        assert np.allclose(beta * expectation(X_OP, states), -photons,
                           atol=1e-8)
    start = np.kron(ATOM_G, vacuum)
    states = evolve(system, start, times)
    assert np.allclose(expectation(Z_OP, states),
                       -formula_p(beta, times)**2, atol=1e-9)
    # Whole state returns with a known phase, also after ten periods
    for k in (1, 10):
        final = evolve(system, start, k * period)[:, 0]
        phase = np.exp(2j * np.pi * k * beta**2)
        assert np.linalg.norm(final - phase * start) < 1e-8
    # No earlier full revival
    inside = np.linspace(0.02, 0.98, 97) * period
    p_inside = abs(start @ evolve(system, start, inside))**2
    assert p_inside.max() < 1 - 1e-5
    assert abs(p_inside.min() - np.exp(-4 * beta**2)) < 1e-9

# Main example: g = w, atom initially in its state g
beta = 1.0
system = diagonalize(beta)
start = np.kron(ATOM_G, vacuum)

# Complete state vector against two explicit coherent-state branches
t_test = 0.3 * period
turn = 1 - np.exp(-1j * omega * t_test)
c_test = np.exp(1j * beta**2 * omega * t_test - beta**2 * turn)
branches = np.zeros(2 * N_FOCK, complex)
for s in (1, -1):
    alpha = -s * beta * turn
    field = np.array([alpha**n / np.sqrt(float(factorial(n)))
                      for n in range(N_FOCK)])
    x_state = np.array([1.0, s]) / np.sqrt(2)
    branches += (x_state @ ATOM_G) * c_test * np.kron(x_state, field)
assert np.linalg.norm(evolve(system, start, t_test)[:, 0] - branches) < 1e-9

# Doubly degenerate equally spaced levels with Poisson weights
levels = system[0].reshape(-1, 2)[:12] / omega
assert np.allclose(levels, (np.arange(12) - beta**2)[:, None], atol=1e-9)
weights = ((system[1].T @ start)**2).reshape(-1, 2).sum(axis=1)[:12]
poisson = [np.exp(-beta**2) * beta**(2 * n) / factorial(n) for n in range(12)]
assert np.allclose(weights, poisson, atol=1e-10)


def return_p(fraction, eigensystem=system):
    """Computed return probability at time fraction*T."""
    final = evolve(eigensystem, start, fraction * period)[:, 0]
    return abs(start @ final)**2


# Early decay and time of half collapse
early = 1e-3
assert abs((1 - return_p(early))
           / (beta * omega * early * period)**2 - 1) < 1e-4
half_time = period * brentq(lambda x: return_p(x) - 0.5, 0.0, 0.5)
half_formula = 2 / omega * np.arcsin(np.sqrt(np.log(2)) / (2 * beta))
assert abs(half_time / half_formula - 1) < 1e-8

# Main example: each small nonzero splitting computed here makes the revival
# at T incomplete, with a loss within a rigorous bound
ratios = (0.01, 0.05, 0.1, 0.2)
defects = [1 - return_p(1.0, diagonalize(beta, r)) for r in ratios]
for r, defect in zip(ratios, defects):
    assert 1e-6 < defect <= (np.pi * r)**2
small = [1 - return_p(1.0, diagonalize(beta, r)) for r in (0.001, 0.002)]
assert abs(small[1] / small[0] - 4) < 0.05

print(f"mode frequency omega/2pi = {omega/(2*np.pi)/1e12:.1f} THz")
print(f"angular frequency omega = {omega:.5e} rad/s")
print(f"coupling g = {beta*omega:.5e} rad/s, g/omega = {beta:.2f}")
print(f"photon energy = {hbar*omega:.5e} J = {hbar*omega/charge:.5f} eV")
print(f"revival period T = {period*1e15:.4f} fs = {period:.4e} s")
print(f"first time with P = 1/2: {half_time*1e15:.4f} fs")
print("Computed evolution for g/omega = 1, atom starts in g:")
print("t/T    t (fs)   P computed  P formula  photons  <sigma_z>")
for x in (0, 0.125, 0.25, 0.5, 0.75, 0.875, 1.0):
    state = evolve(system, start, x * period)
    n_mean = expectation(N_OP, state)[0]
    inversion = expectation(Z_OP, state)[0]
    print(f"{x:.3f}  {x*period*1e15:6.2f}  {return_p(x):.6f}    "
          f"{formula_p(beta, x*period):.6f}   {abs(n_mean):.4f}   "
          f"{inversion:.6f}")
middle = evolve(system, start, period / 2)
e_int = hbar * omega * beta * expectation(X_OP, middle)[0] / charge
e_field = hbar * omega * expectation(N_OP, middle)[0] / charge
print(f"at T/2: field energy = {e_field:.5f} eV")
print(f"at T/2: interaction energy = {e_int:.5f} eV")
print("Computed minimum of P, at t = T/2:")
for b in (0.1, 0.5, 1.0, 1.5):
    print(f"g/omega = {b:.1f}: P(T/2) = "
          f"{return_p(0.5, diagonalize(b)):.6f}")
print("Revival defect 1 - P(T) for g/omega = 1, splitting Delta:")
for r, defect in zip(ratios, defects):
    print(f"Delta/omega = {r:.2f}: defect = {defect:.6f}, "
          f"bound = {(np.pi*r)**2:.6f}")
print("checks complete")
```

It prints:

```
mode frequency omega/2pi = 50.0 THz
angular frequency omega = 3.14159e+14 rad/s
coupling g = 3.14159e+14 rad/s, g/omega = 1.00
photon energy = 3.31304e-20 J = 0.20678 eV
revival period T = 20.0000 fs = 2.0000e-14 s
first time with P = 1/2: 2.7333 fs
Computed evolution for g/omega = 1, atom starts in g:
t/T    t (fs)   P computed  P formula  photons  <sigma_z>
0.000    0.00  1.000000    1.000000   0.0000   -1.000000
0.125    2.50  0.556668    0.556668   0.5858   -0.309879
0.250    5.00  0.135335    0.135335   2.0000   -0.018316
0.500   10.00  0.018316    0.018316   4.0000   -0.000335
0.750   15.00  0.135335    0.135335   2.0000   -0.018316
0.875   17.50  0.556668    0.556668   0.5858   -0.309879
1.000   20.00  1.000000    1.000000   0.0000   -1.000000
at T/2: field energy = 0.82713 eV
at T/2: interaction energy = -0.82713 eV
Computed minimum of P, at t = T/2:
g/omega = 0.1: P(T/2) = 0.960789
g/omega = 0.5: P(T/2) = 0.367879
g/omega = 1.0: P(T/2) = 0.018316
g/omega = 1.5: P(T/2) = 0.000123
Revival defect 1 - P(T) for g/omega = 1, splitting Delta:
Delta/omega = 0.01: defect = 0.000034, bound = 0.000987
Delta/omega = 0.05: defect = 0.000845, bound = 0.024674
Delta/omega = 0.10: defect = 0.003360, bound = 0.098696
Delta/omega = 0.20: defect = 0.013144, bound = 0.394784
checks complete
```
